**Barrier from a Richardson slope and from a single current**

The program studies a Schottky contact with saturation current $I_s=A_{\rm act}A^*T^2e^{-\phi/kT}$, where $\phi$ is the barrier energy, $A_{\rm act}$ the conducting area and $A^*$ the Richardson constant. It computes forward currents from a momentum integral over the six silicon valleys and analyses them with the geometric area $A_{\rm geo}$. It asserts that the slope barrier is the same for active fractions of 1, 0.5, 0.2, 0.1 and 0.01, and that the single-current error follows $kT\ln(A_{\rm geo}/A_{\rm act})$. For one-fifth coverage the output gives 0.650 eV from the slope and 0.692 eV from the 300 K current alone. Further assertions cover a barrier linear in temperature, a changed Richardson constant, and a covered region that conducts weakly, which makes the effective area depend on temperature and shifts the slope. The closing table sizes neglected effects; the largest is a barrier that follows the silicon gap, which moves the slope barrier by 75 meV.

## Verification by program

```python
# Result under test: for a Schottky contact with saturation current
#   I_s = A_act * A_star * T^2 * exp(-phi/kT),
# a temperature-independent but unknown active area A_act leaves the barrier
# from the slope of ln(I_s/T^2) against 1/(kT) unchanged, while the barrier
# from one current, kT*ln(A_geo*A_star*T^2/I_s), is wrong by kT*ln(A_geo/A_act).
# phi: barrier (eV); A_geo: assumed area (cm2); A_star: Richardson constant.
# Currents come from a momentum-space integral over the six silicon valleys,
# and are then analysed without knowledge of the active area.
import numpy as np
from scipy import constants as c

q, h, m0 = c.e, c.h, c.m_e
k_eV = c.k / c.e

# Rough typical parameters: nickel silicide on n-type silicon (100)
phi = 0.65                      # eV
m_long, m_trans = 0.92, 0.19    # units of the free-electron mass
doping = 1e16                   # cm^-3
eps = 11.7 * c.epsilon_0        # F/m
diameter_um = 200.0
active_fraction = 0.20
area_geo = np.pi * (diameter_um * 1e-4 / 2) ** 2   # cm2
temperatures = np.arange(260.0, 341.0, 10.0)       # K
voltages = np.linspace(0.04, 0.12, 5)              # V

valleys = [(m_long, m_trans, m_trans), (m_trans, m_long, m_trans),
           (m_trans, m_trans, m_long)]             # each occurs twice
nodes, weights = np.polynomial.legendre.leggauss(32)
full_u, full_w = 6 * nodes, 6 * weights            # from -6 to 6
half_u, half_w = 3 * (nodes + 1), 3 * weights      # from 0 to 6


def emission(barrier, T):
    """Current density (A/cm2) of electrons crossing a barrier (eV)."""
    kT = c.k * T
    total = 0.0
    for masses in valleys:
        mx, my, mz = (m * m0 for m in masses)
        sx, sy, sz = (np.sqrt(2 * m * kT) for m in (mx, my, mz))
        px = (sx * half_u)[:, None, None]
        py = (sy * full_u)[None, :, None]
        pz = (sz * full_u)[None, None, :]
        energy = px**2 / (2 * mx) + py**2 / (2 * my) + pz**2 / (2 * mz)
        occupation = 1 / (np.exp(energy / kT + barrier * q / kT) + 1)
        integral = np.einsum('ijk,i,j,k->', px / mx * occupation,
                             half_w * sx, full_w * sy, full_w * sz)
        total += 2 * integral
    return 2 * q / h**3 * total * 1e-4


# Richardson constant from the closed formula, A/(cm2 K2)
mass_sum = 2 * m_trans + 4 * np.sqrt(m_long * m_trans)
A_star = 4 * np.pi * q * c.k**2 * m0 / h**3 * mass_sum * 1e-4
for T in (260.0, 300.0, 340.0):
    formula = A_star * T**2 * np.exp(-phi / (k_eV * T))
    assert abs(emission(phi, T) / formula - 1) < 1e-7


def measure(read_T, patches, shift=lambda T, V: 0.0, factor=lambda T: 1.0,
            resistance=0.0, thermometer_error=0.0):
    """Simulate forward curves, then analyse them with the geometric area.

    patches: list of (fraction of the area, extra barrier in eV).
    Returns slope barrier, intercept, single-current barriers, I_s.
    """
    saturation = []
    for T_read in read_T:
        T = T_read + thermometer_error
        current = []
        for V in voltages:
            density = 0.0
            for fraction, extra in patches:
                top = phi + extra + shift(T, V)
                density += fraction * (emission(top - V, T)
                                       - emission(top, T))
            current.append(area_geo * factor(T) * density)
        current = np.array(current)
        terminal = voltages + current * resistance
        y = np.log(current / (-np.expm1(-terminal / (k_eV * T_read))))
        saturation.append(np.exp(np.polyfit(terminal, y, 1)[1]))
    saturation = np.array(saturation)
    slope, intercept = np.polyfit(1 / (k_eV * read_T),
                                  np.log(saturation / read_T**2), 1)
    single = k_eV * read_T * np.log(area_geo * A_star * read_T**2
                                    / saturation)
    return -slope, intercept, single, saturation


room = int(np.argmin(abs(temperatures - 300)))
T0 = temperatures[room]
kT0 = k_eV * T0
partial = [(active_fraction, 0.0)]
slope_phi, intercept, single, I_s = measure(temperatures, partial)

print(f"Assumed barrier: {phi:.3f} eV; diameter: {diameter_um:.0f} um")
print(f"Longitudinal, transverse mass: {m_long}, {m_trans} m0")
print(f"Doping: {doping:.1e} cm^-3; active fraction: {active_fraction}")
print(f"Geometric area: {area_geo:.4e} cm2")
print(f"Active area: {area_geo * active_fraction:.4e} cm2")
print(f"Richardson constant from masses: {A_star:.1f} A/(cm2 K2)")
print(f"kT at {T0:.0f} K: {kT0 * 1e3:.3f} meV")
print(f"Forward bias range: {voltages[0]:.2f} to {voltages[-1]:.2f} V")
print("T (K) | 1/T (1/K) | I_s (A) | ln(I_s/T^2), A/K2 | single phi (eV)")
for T, current, value in zip(temperatures, I_s, single):
    print(f"{T:.0f} | {1 / T:.7f} | {current:.4e} | "
          f"{np.log(current / T**2):.4f} | {value:.4f}")

# Two-temperature elimination of the prefactor
Ta, Tb = temperatures[0], temperatures[-1]
log_ratio = np.log((I_s[-1] / Tb**2) / (I_s[0] / Ta**2))
two_point = k_eV * log_ratio / (1 / Ta - 1 / Tb)
assert abs(two_point - phi) < 1e-6
assert abs(slope_phi - phi) < 1e-6
print(f"Log ratio between {Ta:.0f} and {Tb:.0f} K: {log_ratio:.4f}")
print(f"Two-temperature barrier: {two_point:.4f} eV")
print(f"Richardson-slope barrier: {slope_phi:.4f} eV")
print(f"Single-current barrier at {T0:.0f} K: {single[room]:.4f} eV")
print(f"Single-current error: {(single[room] - phi) * 1e3:.2f} meV")

# Single-current barriers against T extrapolate to the true barrier
line = np.polyfit(temperatures, single, 1)
assert abs(line[1] - phi) < 1e-6
print(f"Single-current barriers extrapolated to 0 K: {line[1]:.4f} eV")
print(f"Their rise with temperature: {line[0] * 1e3:.4f} meV/K")

# The area is held in the intercept
apparent = np.exp(intercept) / area_geo
assert abs(apparent / (active_fraction * A_star) - 1) < 1e-5
pivot = np.mean(1 / (k_eV * temperatures))
print(f"Apparent Richardson constant: {apparent:.2f} A/(cm2 K2)")
print(f"Prefactor change for 10 meV slope error: x{np.exp(0.01 * pivot):.3f}")

print("Active fraction | slope phi (eV) | single-current error (meV)")
for fraction in (1.0, 0.5, 0.1, 0.01):
    s, _, one, _ = measure(temperatures, [(fraction, 0.0)])
    assert abs(s - slope_phi) < 1e-6
    predicted = k_eV * temperatures * np.log(1 / fraction)
    assert np.allclose(one - phi, predicted, atol=1e-6)
    print(f"{fraction:.2f} | {s:.4f} | {abs(one[room] - phi) * 1e3:.2f}")

# Active area that changes with temperature: covered part conducts weakly
extra = 0.10
leaky = [(active_fraction, 0.0), (1 - active_fraction, extra)]
local_T = np.array([299.0, 300.0, 301.0])
local_slope = measure(local_T, leaky)[0]
leak = (1 - active_fraction) * np.exp(-extra / kT0)
share = leak / (active_fraction + leak)
assert abs(local_slope - (phi + extra * share)) < 1e-5
print(f"Covered region: barrier higher by {extra:.2f} eV")
print(f"Its share of the current at 300 K: {share * 100:.2f} %")
print(f"Slope shift near 300 K, simulated: "
      f"{(local_slope - phi) * 1e3:.2f} meV")
print(f"Slope shift near 300 K, formula: {extra * share * 1e3:.2f} meV")

# Barrier linear in temperature, at the rough rate of the silicon gap
rate = -0.25e-3                 # eV/K


def gap_shift(T, V):
    return rate * (T - 300.0)


gap_result = measure(temperatures, partial, shift=gap_shift)
gap_full = measure(temperatures, [(1.0, 0.0)], shift=gap_shift)
assert abs(gap_result[0] - (phi - 300.0 * rate)) < 1e-6
assert abs(gap_result[0] - gap_full[0]) < 1e-6
assert abs(gap_result[2][room] - single[room]) < 1e-6

# Sizes of the other neglected effects
mass_dos = (m_long * m_trans**2) ** (1 / 3) * m0


def band_density(T):
    """Effective density of conduction-band states, cm^-3."""
    return 12 * (2 * np.pi * mass_dos * c.k * T / h**2) ** 1.5 * 1e-6


def bending(T, V):
    """Band bending less the thermal correction, V."""
    return phi - k_eV * T * (np.log(band_density(T) / doping) + 1) - V


def peak_field(T, V):
    return np.sqrt(2 * q * doping * 1e6 * bending(T, V) / eps)   # V/m


def image_shift(T, V):
    return -np.sqrt(q * peak_field(T, V) / (4 * np.pi * eps))


E00 = c.hbar / 2 * np.sqrt(doping * 1e6 / (m_trans * m0 * eps))  # eV


def tunnel_shift(T, V):
    # Low estimate: omits much of the transmission just below the barrier top
    return phi * (k_eV * T / (E00 / np.tanh(E00 / (k_eV * T))) - 1)


drift_speed = 1e7               # cm/s, rough saturated speed


def drift_factor(T):
    collection = A_star * T**2 / (q * band_density(T))
    return 1 / (1 + collection / drift_speed)


resistivity = 0.5               # ohm cm, rough
radius = np.sqrt(active_fraction * area_geo / np.pi)
spreading = resistivity / (4 * radius)

print(f"Peak field, zero bias, 300 K: {peak_field(T0, 0) * 1e-8:.4f} MV/cm")
width_nm = np.sqrt(2 * eps * bending(T0, 0) / (q * doping * 1e6)) * 1e9
print(f"Depletion width: {width_nm:.0f} nm")
print(f"Radius of one round active region: {radius * 1e4:.1f} um")
print(f"Doping / band density of states: {doping / band_density(T0):.2e}")
print(f"Tunnelling energy E00: {E00 * 1e3:.2f} meV")
print(f"Spreading resistance: {spreading:.1f} ohm "
      f"(resistivity {resistivity} ohm cm)")
print(f"Assumed drift speed: {drift_speed:.1e} cm/s; "
      f"barrier rate: {rate * 1e3:.2f} meV/K")
print("Neglected effect | slope shift (meV) | 300 K single shift (meV)")
effects = [
    ("Image force", measure(temperatures, partial, shift=image_shift)),
    ("Tunnelling, low estimate",
     measure(temperatures, partial, shift=tunnel_shift)),
    ("Drift-limited supply",
     measure(temperatures, partial, factor=drift_factor)),
    ("Series resistance",
     measure(temperatures, partial, resistance=spreading)),
    ("Barrier follows gap", gap_result),
    ("Covered region conducts", measure(temperatures, leaky)),
    ("Thermometer reads 1 K low",
     measure(temperatures, partial, thermometer_error=1.0)),
]
for name, result in effects:
    d_slope = (result[0] - slope_phi) * 1e3
    d_single = (result[2][room] - single[room]) * 1e3
    print(f"{name} | {d_slope:+.2f} | {d_single:+.2f}")

# A smaller real Richardson constant acts exactly like a smaller area
A_rough = 112.0                 # A/(cm2 K2), rough customary value
scaled = measure(temperatures, partial, factor=lambda T: A_rough / A_star)
assert abs(scaled[0] - slope_phi) < 1e-6
print(f"Real constant {A_rough:.0f} A/(cm2 K2) | "
      f"{abs(scaled[0] - slope_phi) * 1e3:.2f} | "
      f"{(scaled[2][room] - single[room]) * 1e3:+.2f}")
print("PASS")
```

It prints:

```
Assumed barrier: 0.650 eV; diameter: 200 um
Longitudinal, transverse mass: 0.92, 0.19 m0
Doping: 1.0e+16 cm^-3; active fraction: 0.2
Geometric area: 3.1416e-04 cm2
Active area: 6.2832e-05 cm2
Richardson constant from masses: 246.6 A/(cm2 K2)
kT at 300 K: 25.852 meV
Forward bias range: 0.04 to 0.12 V
T (K) | 1/T (1/K) | I_s (A) | ln(I_s/T^2), A/K2 | single phi (eV)
260 | 0.0038462 | 2.6348e-10 | -33.1784 | 0.6861
270 | 0.0037037 | 8.3209e-10 | -32.1039 | 0.6874
280 | 0.0035714 | 2.4270e-09 | -31.1062 | 0.6888
290 | 0.0034483 | 6.5915e-09 | -30.1772 | 0.6902
300 | 0.0033333 | 1.6787e-08 | -29.3102 | 0.6916
310 | 0.0032258 | 4.0336e-08 | -28.4992 | 0.6930
320 | 0.0031250 | 9.1937e-08 | -27.7388 | 0.6944
330 | 0.0030303 | 1.9973e-07 | -27.0245 | 0.6958
340 | 0.0029412 | 4.1527e-07 | -26.3522 | 0.6972
Log ratio between 260 and 340 K: 6.8262
Two-temperature barrier: 0.6500 eV
Richardson-slope barrier: 0.6500 eV
Single-current barrier at 300 K: 0.6916 eV
Single-current error: 41.61 meV
Single-current barriers extrapolated to 0 K: 0.6500 eV
Their rise with temperature: 0.1387 meV/K
Apparent Richardson constant: 49.33 A/(cm2 K2)
Prefactor change for 10 meV slope error: x1.477
Active fraction | slope phi (eV) | single-current error (meV)
1.00 | 0.6500 | 0.00
0.50 | 0.6500 | 17.92
0.10 | 0.6500 | 59.53
0.01 | 0.6500 | 119.05
Covered region: barrier higher by 0.10 eV
Its share of the current at 300 K: 7.71 %
Slope shift near 300 K, simulated: 7.71 meV
Slope shift near 300 K, formula: 7.71 meV
Peak field, zero bias, 300 K: 0.0360 MV/cm
Depletion width: 233 nm
Radius of one round active region: 44.7 um
Doping / band density of states: 3.64e-04
Tunnelling energy E00: 1.25 meV
Spreading resistance: 28.0 ohm (resistivity 0.5 ohm cm)
Assumed drift speed: 1.0e+07 cm/s; barrier rate: -0.25 meV/K
Neglected effect | slope shift (meV) | 300 K single shift (meV)
Image force | -24.39 | -21.14
Tunnelling, low estimate | -1.56 | -0.50
Drift-limited supply | -4.27 | +10.57
Series resistance | +0.93 | -0.03
Barrier follows gap | +75.00 | +0.00
Covered region conducts | +7.47 | -2.08
Thermometer reads 1 K low | -4.55 | -2.28
Real constant 112 A/(cm2 K2) | 0.00 | +20.41
PASS
```
